# Where does the exponential compression of a diffusion pump come from?

## Question

I am trying to understand the top stage of a 150 mm three-stage diffusion pump. My notes give the largest density ratio that the vapour jet can hold as

$$K_0=\exp\!\left(\frac{n_v u L}{D_0}\right),$$

with vapour density $n_v$, jet speed $u$, jet thickness $L$ and $D_0=n_vD$, where $D$ is the diffusion coefficient of the gas in the vapour. They give the pumping speed as

$$S=H\,\frac{A\bar v}{4}\,\frac{K_0-K}{K_0-1},$$

where $K$ is the actual density ratio across the stage and $H<1$ is called the Ho factor. Can both formulas be obtained from a few rate equations, without solving a differential equation? And why does hydrogen come out worst?

## Answer

Three densities and two links are enough. One density is unknown, so the algebra takes a few lines, and the result agrees with the continuum equation for every jet thickness.

### Premises

- The problem is one-dimensional, with the same area $A$ at the pump mouth and across the jet. Downstream, away from the vessel, is positive, and $u>0$ is the jet velocity in that direction.
- $u$ and $n_v$ are constant through the jet, and the pumped gas is too dilute to alter them.
- The gas has one temperature $T$ everywhere, so density ratios are also pressure ratios.
- $S$ is the volume of gas removed per unit time, measured at the density in the vessel.

The three sites are the vessel (density $n_0$), the upper edge of the jet ($n_1$) and the space below the jet ($n_2$). Thus $K=n_2/n_0$. For the top stage, $n_2$ is the density at the entrance of the second stage, not in the foreline.

### The link through the jet

Let a slice of jet of thickness $d$ carry the flux density

$$j=k_+n_{\rm up}-k_-n_{\rm down},$$

where $k_\pm$ are positive and have the dimension of velocity. Three demands fix them.

**1. Uniform gas moves with the jet.** If both densities equal $n$, then $j=un$, so $k_+-k_-=u$. With $r=k_+/k_->1$,

$$k_-=\frac{u}{r-1},\qquad k_+=\frac{ur}{r-1}.$$

**2. Cutting a slice in two changes nothing.** Put two slices with ratios $r_1$ and $r_2$ in series, with density $m$ between them. In steady state both carry the same flux:

$$\frac{j}{u}=\frac{r_1n_{\rm up}-m}{r_1-1}=\frac{r_2m-n_{\rm down}}{r_2-1}.$$

Eliminating $m$ gives

$$\frac{j}{u}=\frac{r_1r_2\,n_{\rm up}-n_{\rm down}}{r_1r_2-1}.$$

This is again a link of the same form, with ratio $r_1r_2$. Hence $r(d_1+d_2)=r(d_1)\,r(d_2)$, and the continuous solution is $r=e^{qd}$ with a constant $q>0$.

**3. Thin slices obey Fick's law.** The flux can be rewritten as

$$j=u\,\frac{n_{\rm up}+n_{\rm down}}{2}-\frac{k_++k_-}{2}\,(n_{\rm down}-n_{\rm up}).$$

The second term must become $-D\,dn/dx$ as $d\to0$, so

$$D=\lim_{d\to0}\frac{d\,(k_++k_-)}{2}=\lim_{d\to0}\frac{ud}{2}\,\frac{e^{qd}+1}{e^{qd}-1}=\frac{u}{q}.$$

Therefore $q=u/D$. For the whole jet, $d=L$ and the ratio of the two rates is

$$K_0=\frac{k_+}{k_-}=e^{uL/D}=\exp\!\left(\frac{n_vuL}{D_0}\right).$$

The exponential follows from the second demand: thicknesses add, so ratios multiply.

### The link through the mouth

A Maxwellian gas at rest sends $n\bar v/4$ molecules per unit area and time through a plane, with $\bar v=\sqrt{8k_BT/(\pi m)}$ for molecular mass $m$. Write $c=\bar v/4$. The model assumes that gas at the upper edge of the jet returns to the vessel by the same law. The two links then carry

$$j=c\,(n_0-n_1)=k_+n_1-k_-n_2.$$

The single unknown is

$$n_1=\frac{c\,n_0+k_-n_2}{c+k_+},$$

and the flux is

$$j=\frac{c\,(k_+n_0-k_-n_2)}{c+k_+}.$$

At zero flow $n_2/n_0=k_+/k_-=K_0$, so the mouth does not alter the limiting compression. With flow, $S=jA/n_0$. Inserting $k_-=u/(K_0-1)$ and $k_+=K_0k_-$ gives

$$S=H\,A\,\frac{\bar v}{4}\,\frac{K_0-K}{K_0-1},\qquad H=\frac{u}{c+k_+}=\frac{1}{\dfrac{c}{u}+\dfrac{K_0}{K_0-1}}.$$

This is the formula in your notes, now with an expression for $H$. It is below 1 because $K_0/(K_0-1)>1$ and $c/u>0$.

There is also a probability reading. A molecule at the upper edge goes down with weight $k_+$ or back up with weight $c$, so it is captured with probability $k_+/(c+k_+)$. That is the value of $S/(Ac)$ at $K=0$. At $K=1$, back-diffusion lowers it to $(k_+-k_-)/(c+k_+)=H$.

### Comparison with the continuum equation

The general statement starts from the steady flux

$$j=nu-D\frac{dn}{dx}$$

between $n(0)=n_1$ and $n(L)=n_2$. Its solution is

$$n(x)=\frac{j}{u}+\left(n_1-\frac{j}{u}\right)e^{ux/D},\qquad j=u\,\frac{K_0n_1-n_2}{K_0-1}.$$

This flux is $k_+n_1-k_-n_2$ with the rates found above. The single jet link therefore reproduces the continuum flux at any flow, not just at zero flow. What it leaves out is the profile inside the jet. At zero flow that profile is $n_1e^{ux/D}$, which grows by a factor $e$ over each distance $D/u$.

### Why hydrogen is worst

For dilute hard spheres, the first-order Chapman–Enskog result is

$$D_0=\frac{3}{8\sigma^2}\sqrt{\frac{k_BT}{2\pi\mu}},\qquad \mu=\frac{m\,m_v}{m+m_v},$$

where $\sigma$ is the distance between centres at contact and $m_v$ is the mass of a vapour molecule. Hence

$$\ln K_0=\frac{8}{3}\,n_vuL\,\sigma^2\sqrt{\frac{2\pi\mu}{k_BT}}.$$

At equal $\sigma$, a lighter gas has a smaller $\mu$ and so a smaller $K_0$. It also has a larger $c$ and a larger $K_0/(K_0-1)$, and both lower $H$.

### Numbers

Take a model jet with these assumed parameters: $T=$ 300 K, $m_v=$ 450 amu, $\sigma=$ 0.7 nm for both gases, $n_v=$ 10²⁰ m⁻³, $u=$ 200 m/s and $L=$ 50 mm. The gas masses are 2.016 amu for H₂ and 28.014 amu for N₂. The mouth area is $A=$ 177 cm². The last two rows are for a chosen density ratio $K=$ 10.

| Quantity | H₂ | N₂ |
|---|---:|---:|
| $D_0$ in m⁻¹ s⁻¹ | 3.40 × 10²⁰ | 9.39 × 10¹⁹ |
| $\ln K_0$ | 2.94 | 10.7 |
| $K_0$ | 18.9 | 4.22 × 10⁴ |
| $c=\bar v/4$ in m/s | 444 | 119 |
| $k_+$ in m/s | 211 | 200 |
| $k_-$ in m/s | 11.2 | 0.00474 |
| $H$ | 0.305 | 0.627 |
| $S$ at $K=1$ in m³/s | 2.39 | 1.32 |
| $n_1/n_0$ at the chosen $K$ | 0.848 | 0.373 |
| $S$ at the chosen $K$ in m³/s | 1.19 | 1.32 |

So "worst" needs a qualifier. In this model hydrogen has the lower $K_0$ and the lower $H$, yet at $K=1$ it is pumped faster than nitrogen, because its $\bar v$ is larger. At $K=$ 10 the order is reversed: the factor $(K_0-K)/(K_0-1)$ is 0.497 for hydrogen and 0.99979 for nitrogen.

In a running pump $K$ is set by the next stage. If that stage has speed $S_2$, continuity requires $n_0S=n_2S_2$, so $K=S/S_2$. Holding hydrogen at the chosen ratio therefore takes $S_2=$ 0.119 m³/s. If $K$ exceeds $K_0$, $S$ is negative and gas flows back into the vessel.

### More vapour

The exponent contains the vapour flux density $n_vu$. Doubling $n_v$ at fixed $u$ squares $K_0$, which takes hydrogen from 18.9 to 356. At the same $K=$ 10, its speed rises from 1.19 to 2.37 m³/s. Most of that gain comes from the back-diffusion factor, which goes from 0.497 to 0.975, while $H$ goes from 0.305 to 0.310.

### A trap if you build your own chain

You might instead cut the jet into $M$ slices of thickness $d=L/M$ and use the rates

$$k_\pm=\frac{D}{d}\pm\frac{u}{2}.$$

These satisfy the first and third demands but not the second. With $P=uL/D$, their zero-flow compression is

$$K_M=\left(\frac{1+P/(2M)}{1-P/(2M)}\right)^{M},\qquad \ln K_M=P+\frac{P^3}{12M^2}+\dots$$

Positive rates require $P<2M$. Every further term of the series is positive too, so $K_M$ lies above $K_0=e^P$ and approaches it as $M\to\infty$. For hydrogen in the original jet, $P=$ 2.94, so a single slice is already ruled out. More slices give:

| $M$ | $K_M$ | $K_M/K_0$ |
|---:|---:|---:|
| 2 | 42.7 | 2.26 |
| 4 | 21.8 | 1.15 |
| 8 | 19.5 | 1.03 |

With the rates $k_-=u/(e^{ud/D}-1)$ and $k_+=k_-e^{ud/D}$, each slice contributes a factor $e^{P/M}$, and the product is $e^P$ for every $M$, including $M=1$.